# A Temperature Plateau Does Not Prove Ideal Atomic Layer Deposition: a numerical check

```python
"""
Result under test: a nearly temperature-independent growth per cycle can
arise from desorption in the purge cancelling decomposition in the pulse.
Rates per site: a adsorption, d desorption, c decomposition; r = d + c.
Pulse: dtheta/dt = a(1-theta) - r theta. Purge: the same with a = 0.
Film = decomposed adsorbate + adsorbate left for the co-reactant.
For fast adsorption, growth/full layer = 1 + c*tp - (d/r)*(1-exp(-r*tu)).
tp and tu are pulse and purge times. Equal activation energies give one
minimum versus temperature when d*tu > c*tp. Growth is in full layers
inside the functions and in nm per cycle in the printed table.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

k_ev = const.k / const.e
energy = 1.55                    # eV, both channels
nu_d, nu_c = 3.0e12, 7.0e12      # 1/s
pulse, purge = 1.3, 5.0          # s
layer_nm = 0.10
pressure_torr = 0.1
sticking = 1.0e-3
film_density = 9.7               # g/cm3, rough
oxide_mass = 210.49              # g/mol, HfO2
precursor_mass = 410.9           # g/mol, Hf(NC3H8)4
sites_cm2 = film_density / oxide_mass * const.N_A * layer_nm * 1e-7


def adsorption_rate(T):
    mass = precursor_mass * 1e-3 / const.N_A
    flux = pressure_torr * const.torr / np.sqrt(2*np.pi*mass*const.k*T)
    return sticking * flux / (sites_cm2 * 1e4)


def arrhenius(nu, E, T):
    return nu * np.exp(-E / (k_ev * T))


def film_parts(a, d, c, tp, tu):
    """Intact, purge-decomposed and pulse-decomposed film, in full layers."""
    r = d + c
    lam = a + r
    steady = a / lam
    filled = -np.expm1(-lam * tp)
    end = steady * filled
    intact = end * np.exp(-r * tu)
    in_purge = end * c / r * (-np.expm1(-r * tu))
    in_pulse = c * steady * (tp - filled / lam)
    return intact, in_purge, in_pulse


def growth(T, tp=pulse, tu=purge, Ed=energy, Ec=energy, nd=nu_d, nc=nu_c):
    return sum(film_parts(adsorption_rate(T), arrhenius(nd, Ed, T),
                          arrhenius(nc, Ec, T), tp, tu))


def integrated_growth(a, d, c, tp, tu, tail=0.0):
    """Integrate the rate equations; tail is precursor decay time in purge."""
    def in_pulse(t, y):
        return [a*(1-y[0]) - (d+c)*y[0], c*y[0]]

    def in_purge(t, y):
        supply = a*np.exp(-t/tail) if tail > 0 else 0.0
        return [supply*(1-y[0]) - (d+c)*y[0], c*y[0]]

    opts = dict(method="LSODA", rtol=1e-10, atol=1e-12)
    first = solve_ivp(in_pulse, (0, tp), [0.0, 0.0], **opts)
    last = solve_ivp(in_purge, (0, tu), first.y[:, -1], **opts)
    assert first.success and last.success
    return last.y[0, -1] + last.y[1, -1]


# Closed film balance against direct integration, including short pulses.
for a, d, c, tp, tu in [(26, .06, .14, 1.3, 5), (2, .7, .3, .4, 2),
                        (5, .02, .8, 2, 1), (.8, .5, .1, 3, 4)]:
    direct = integrated_growth(a, d, c, tp, tu)
    assert abs(direct - sum(film_parts(a, d, c, tp, tu))) < 1e-7


def fast_growth(T, tp=pulse, Ed=energy, Ec=energy, nd=nu_d, nc=nu_c):
    """Full coverage during the pulse; purge deposition by quadrature."""
    d, c = arrhenius(nd, Ed, T), arrhenius(nc, Ec, T)
    deposited = quad(lambda t: c*np.exp(-(d+c)*t), 0, purge,
                     epsabs=1e-13, epsrel=1e-12)[0]
    return c*tp + np.exp(-(d+c)*purge) + deposited


# Fast-adsorption limit, stationary point, depth and upper end.
for T in (500., 550., 570.):
    limit = sum(film_parts(1e8, arrhenius(nu_d, energy, T),
                           arrhenius(nu_c, energy, T), pulse, purge))
    assert abs(limit - fast_growth(T)) < 1e-6
beta = nu_d / (nu_d + nu_c)
q0 = np.log(nu_d*purge / (nu_c*pulse))


def temperature_at(q):
    return energy / (k_ev*np.log((nu_d+nu_c)*purge/q))


T0 = temperature_at(q0)
dip = beta*(1 - (1+q0)*np.exp(-q0))
m = np.exp(q0)
q_return = float((m + lambertw(-m*np.exp(-m))).real)
T_return = temperature_at(q_return)
found = minimize_scalar(fast_growth, bounds=(530, 580), method="bounded",
                        options={"xatol": 1e-7})
assert abs(found.x - T0) < 1e-3
assert abs(1 - found.fun - dip) < 1e-9
root = brentq(lambda T: fast_growth(T)-1, T0+2, 620)
assert abs(root - T_return) < 1e-5
scan = np.array([fast_growth(T) for T in np.arange(480., 621., 2.)])
assert np.count_nonzero(np.diff(np.sign(np.diff(scan)))) == 1
# If the initial loss does not exceed the gain, growth only rises.
long_pulse = 1.2 * nu_d*purge/nu_c
rising = [fast_growth(T, tp=long_pulse) for T in np.arange(480., 621., 5.)]
assert np.all(np.diff(rising) > 0)

temperatures = np.arange(480., 571., 5.)


def relative_spread(values):
    return np.ptp(values) / np.mean(values)


base_spread = relative_spread(growth(temperatures))
assert base_spread < 0.05

# Unequal energies with both rates held fixed at the stationary temperature.
d0, c0 = arrhenius(nu_d, energy, T0), arrhenius(nu_c, energy, T0)
mismatch = []
for shift in (-0.1, 0.1):
    Ec = energy + shift
    nc = c0*np.exp(Ec/(k_ev*T0))
    r0 = d0 + c0
    left = np.exp(-r0*purge)
    bracket = ((energy-Ec)*c0/r0*(1-left)
               + (energy*d0+Ec*c0)*purge*left)
    tuned = d0/r0*bracket/(c0*Ec)
    h = 0.01
    slope = (fast_growth(T0+h, tuned, Ec=Ec, nc=nc)
             - fast_growth(T0-h, tuned, Ec=Ec, nc=nc))/(2*h)
    gain_slope = c0*tuned*Ec/(k_ev*T0**2)
    assert abs(slope/gain_slope) < 1e-5
    curve = growth(temperatures, tp=tuned, Ec=Ec, nc=nc)
    mismatch.append((Ec, nc, tuned, relative_spread(curve)))

# Time slopes at the hot end, by differences of integrated cycles.
hot, cold = 570., 500.
ah = adsorption_rate(hot)
dh, ch = arrhenius(nu_d, energy, hot), arrhenius(nu_c, energy, hot)
steady_hot = ah/(ah+dh+ch)
h = 0.05
pulse_slope = (integrated_growth(ah, dh, ch, pulse+h, purge)
               - integrated_growth(ah, dh, ch, pulse-h, purge))/(2*h)
purge_slope = (integrated_growth(ah, dh, ch, pulse, purge+h)
               - integrated_growth(ah, dh, ch, pulse, purge-h))/(2*h)
purge_formula = -steady_hot*dh*np.exp(-(dh+ch)*purge)
assert abs(pulse_slope/(ch*steady_hot)-1) < 1e-4
assert abs(purge_slope/purge_formula-1) < 1e-3


def changes(T):
    base = growth(T)
    return (100*(growth(T, tp=2*pulse)/base-1),
            100*(growth(T, tu=2*purge)/base-1))


cold_changes, hot_changes = changes(cold), changes(hot)
assert max(map(abs, cold_changes)) < 1
assert hot_changes[0] > 10 and hot_changes[1] < -4

# Neglected effects: growth at the original pulse time and its time slope.
a_all = adsorption_rate(temperatures)
d_all = arrhenius(nu_d, energy, temperatures)
c_all = arrhenius(nu_c, energy, temperatures)
slope_all = c_all*a_all/(a_all+d_all+c_all)
site_loss = 0.001                # fractional loss per K, rough
site_factor = 1-site_loss*(temperatures-temperatures[0])
sigma = 0.03                     # eV, common shift of both barriers
nodes, weights = np.polynomial.hermite.hermgauss(24)
mixed, mixed_slope = np.zeros_like(a_all), np.zeros_like(a_all)
for x, w in zip(nodes, weights/np.sqrt(np.pi)):
    E = energy+np.sqrt(2)*sigma*x
    mixed += w*growth(temperatures, Ed=E, Ec=E)
    dx, cx = (arrhenius(nu_d, E, temperatures),
              arrhenius(nu_c, E, temperatures))
    mixed_slope += w*cx*a_all/(a_all+dx+cx)
tail_time = 0.1                  # s
tailed = np.array([integrated_growth(a, d, c, pulse, purge, tail_time)
                   for a, d, c in zip(a_all, d_all, c_all)])
trial_times = np.linspace(0.5, 5, 901)


def retune(values, slopes):
    spreads = [relative_spread(values+slopes*(tp-pulse))
               for tp in trial_times]
    i = int(np.argmin(spreads))
    return 100*relative_spread(values), trial_times[i], 100*spreads[i]


neglected = [
    ("site density falling", retune(growth(temperatures)*site_factor,
                                    slope_all*site_factor)),
    ("site energy spread", retune(mixed, mixed_slope)),
    ("precursor tail", retune(tailed, slope_all))]

print(f"Full layer: {layer_nm:.2f} nm; sites: {sites_cm2:.2e} cm^-2")
print(f"Precursor: {pressure_torr:.1f} Torr; sticking: {sticking:.3f}")
print(f"Oxide density: {film_density:.1f} g/cm3; mass: {oxide_mass:.2f} g/mol")
print(f"Precursor molar mass: {precursor_mass:.1f} g/mol")
print(f"Activation energy, both channels: {energy:.2f} eV")
print(f"Prefactors desorption, decomposition: {nu_d:.1e}, {nu_c:.1e} 1/s")
print(f"Pulse, purge: {pulse:.1f}, {purge:.1f} s")
print(f"Desorption branching fraction beta: {beta:.3f}")
print(f"Fast limit: q0 = {q0:.4f}; T0 = {T0:.2f} K")
print(f"Fast-limit dip: {100*dip:.2f} % of full layer")
print(f"Fast-limit return: q = {q_return:.4f}; T = {T_return:.2f} K")
print(f"Intact fraction at return: {100*np.exp(-q_return):.1f} %")
print("Finite-adsorption growth, nm/cycle:")
print("T/K  total  intact  purge-dec  pulse-dec  no-dec  no-des")
for T in (480., 500., 520., 540., 560., 570.):
    a = adsorption_rate(T)
    d, c = arrhenius(nu_d, energy, T), arrhenius(nu_c, energy, T)
    parts = film_parts(a, d, c, pulse, purge)
    no_dec = sum(film_parts(a, d, 0., pulse, purge))
    no_des = sum(film_parts(a, 0., c, pulse, purge))
    row = [layer_nm*x for x in (sum(parts), *parts, no_dec, no_des)]
    print(f"{T:.0f}  " + "  ".join(f"{x:.4f}" for x in row))
print(f"Spread (max-min)/mean, 480-570 K: {100*base_spread:.2f} %")
print(f"At {hot:.0f} K: a={ah:.2f}, d={dh:.4f}, c={ch:.4f} 1/s")
print(f"At {hot:.0f} K: steady pulse coverage {steady_hot:.4f}")
print(f"Hot pulse-time slope: {layer_nm*pulse_slope:.5f} nm/cycle/s")
print(f"Hot purge-time slope: {layer_nm*purge_slope:.5f} nm/cycle/s")
for T, change in ((cold, cold_changes), (hot, hot_changes)):
    print(f"{T:.0f} K: double pulse {change[0]:+.2f} %, "
          f"double purge {change[1]:+.2f} %")
for tp in (pulse/2, pulse, 2*pulse):
    ratio = growth(hot, tp=tp)/growth(480., tp=tp)
    print(f"Pulse {tp:.2f} s: growth ratio 570 K/480 K = {ratio:.4f}")
for Ec, nc, tuned, spread in mismatch:
    print(f"Decomposition {Ec:.2f} eV, {nc:.2e} 1/s: "
          f"pulse {tuned:.3f} s, spread {100*spread:.2f} %")
print(f"Neglected inputs: site loss {100*site_loss:.1f} %/K, "
      f"energy sigma {sigma:.2f} eV, tail {tail_time:.1f} s")
print("Neglected effect: original spread; retuned pulse; retuned spread")
for name, values in neglected:
    print(f"{name}: {values[0]:.2f} %; {values[1]:.3f} s; {values[2]:.2f} %")
print("tests ok")
```

It prints:

```
Full layer: 0.10 nm; sites: 2.78e+14 cm^-2
Precursor: 0.1 Torr; sticking: 0.001
Oxide density: 9.7 g/cm3; mass: 210.49 g/mol
Precursor molar mass: 410.9 g/mol
Activation energy, both channels: 1.55 eV
Prefactors desorption, decomposition: 3.0e+12, 7.0e+12 1/s
Pulse, purge: 1.3, 5.0 s
Desorption branching fraction beta: 0.300
Fast limit: q0 = 0.4998; T0 = 557.97 K
Fast-limit dip: 2.70 % of full layer
Fast-limit return: q = 1.0993; T = 571.95 K
Intact fraction at return: 33.3 %
Finite-adsorption growth, nm/cycle:
T/K  total  intact  purge-dec  pulse-dec  no-dec  no-des
480  0.1000  0.0997  0.0002  0.0000  0.0999  0.1000
500  0.0998  0.0988  0.0008  0.0002  0.0996  0.1002
520  0.0994  0.0953  0.0032  0.0008  0.0986  0.1008
540  0.0982  0.0842  0.0110  0.0030  0.0950  0.1029
560  0.0966  0.0568  0.0300  0.0099  0.0844  0.1096
570  0.0979  0.0370  0.0436  0.0173  0.0742  0.1168
Spread (max-min)/mean, 480-570 K: 3.39 %
At 570 K: a=26.15, d=0.0592, c=0.1382 1/s
At 570 K: steady pulse coverage 0.9925
Hot pulse-time slope: 0.01371 nm/cycle/s
Hot purge-time slope: -0.00219 nm/cycle/s
500 K: double pulse +0.22 %, double purge -0.35 %
570 K: double pulse +18.21 %, double purge -7.11 %
Pulse 0.65 s: growth ratio 570 K/480 K = 0.8902
Pulse 1.30 s: growth ratio 570 K/480 K = 0.9791
Pulse 2.60 s: growth ratio 570 K/480 K = 1.1569
Decomposition 1.45 eV, 8.75e+11 1/s: pulse 1.408 s, spread 2.64 %
Decomposition 1.65 eV, 5.60e+13 1/s: pulse 1.205 s, spread 4.05 %
Neglected inputs: site loss 0.1 %/K, energy sigma 0.03 eV, tail 0.1 s
Neglected effect: original spread; retuned pulse; retuned spread
site density falling: 12.02 %; 2.175 s; 6.21 %
site energy spread: 3.78 %; 1.215 s; 3.02 %
precursor tail: 2.66 %; 1.230 s; 2.13 %
tests ok
```
